# X-Ray Standing Waves above a Totally Reflecting Mirror: Locating a Marker Layer: a numerical check

```python
"""
X-ray standing wave above a totally reflecting mirror, and marker height.

Result under test: for a marker at height z in a film on a mirror, the
fluorescence vanishes at p_s*z + arcsin(p_s/Q_c) = m*pi (m = 1, 2, ...), and
floor(Q_c*z/pi + 1/2) such nodes are crossed up to the mirror's critical angle.

Symbols: k      vacuum wavenumber; p = k*sin(glancing angle)
         Q^2    4*pi*r_e*(electron density), r_e = classical electron radius
         Q_m, Q_s  values of Q for mirror and spacer film
         p_s    sqrt(p^2 - Q_s^2), vertical wavenumber in the film
         Q_c    sqrt(Q_m^2 - Q_s^2)
Lengths are in angstrom, wavenumbers in 1/angstrom, z = 0 is the mirror surface.
Intensities are relative to the incident wave. Absorption enters as a negative
imaginary part of Q^2 (time factor exp(-i*omega*t)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import brentq, least_squares
from scipy.special import erfc

ANGSTROM = 1e-10
r_e = const.physical_constants["classical electron radius"][0] / ANGSTROM
bohr = const.physical_constants["Bohr radius"][0] / ANGSTROM

# ---- inputs (material values are rough typical ones) ----
photon_energy = 10000.0          # eV
sic_density = 3.2                # g/cm^3, rough
sic_molar_mass = 40.1            # g/mol
sic_electrons = 20               # per formula unit
film_density = 0.33              # electrons per cubic angstrom, rough
marker_density = 1.0             # electrons per cubic angstrom, rough
mirror_attenuation = 1.2e6       # angstrom, rough
film_attenuation = 3.0e7         # angstrom, rough
film_thickness = 900.0
marker_height = 700.0
marker_width = 20.0
roughness = 5.0                  # rms
divergence = 1e-5                # rad, rms
angle_offset = 1e-5              # rad
bandwidth = 1e-4                 # relative energy spread
marker_charge = 26               # nuclear charge of the marker atom

wavelength = const.h * const.c / (photon_energy * const.e) / ANGSTROM
k = 2 * np.pi / wavelength
mirror_density = sic_density * const.N_A * sic_electrons / sic_molar_mass * 1e-24


def edge_squared(density):
    return 4 * np.pi * r_e * density


Qm2, Qs2 = edge_squared(mirror_density), edge_squared(film_density)
Qm, Qs, Qc = np.sqrt(Qm2), np.sqrt(Qs2), np.sqrt(Qm2 - Qs2)


def angle_mrad(p):
    return 1e3 * np.arcsin(np.asarray(p) / k)


# The critical wavenumber must equal (plasma frequency)/c from SI constants.
plasma = np.sqrt(mirror_density * 1e30 * const.e**2 / (const.epsilon_0 * const.m_e))
assert abs(plasma / const.c * ANGSTROM / Qm - 1) < 1e-6


def layered_field(p, heights, layers, mirror_q2):
    """Field at given heights and incident amplitude; layers run upward from z=0."""
    p = np.asarray(p, dtype=float)
    value = np.ones_like(p, dtype=complex)
    # the tiny imaginary part selects the downward wave above the critical angle
    slope = np.sqrt(mirror_q2 - p**2 - 1e-20j)
    fields = [None] * len(heights)
    bottom = 0.0
    for thickness, q2 in layers:
        q = np.sqrt(p**2 - q2 + 0j)
        for i, h in enumerate(heights):
            if bottom <= h <= bottom + thickness:
                s = q * (h - bottom)
                fields[i] = value * np.cos(s) + slope * np.sin(s) / q
        c, s = np.cos(q * thickness), np.sin(q * thickness)
        value, slope = value * c + slope * s / q, slope * c - value * q * s
        bottom += thickness
    return np.array(fields), (value + 1j * slope / p) / 2


def layered_intensity(p, heights, layers, mirror_q2):
    fields, incident = layered_field(p, heights, layers, mirror_q2)
    return np.abs(fields / incident) ** 2


def integrated_intensity(p, height, layers, mirror_q2):
    """Same quantity by direct integration of E'' = (Q^2 - p^2) E."""
    depth, gap = 3000.0, 100.0
    state, bottom = np.array([0j, 1e-3 + 0j]), -depth
    field = None
    for thickness, q2 in [(depth, mirror_q2)] + layers + [(gap, 0.0)]:
        sol = solve_ivp(lambda z, y: np.array([y[1], (q2 - p * p) * y[0]]),
                        (bottom, bottom + thickness), state, method="DOP853",
                        rtol=1e-10, atol=1e-12, dense_output=True)
        if bottom < height < bottom + thickness:
            field = sol.sol(height)[0]
        start, state = state, sol.y[:, -1]
        bottom += thickness
    z_pair = np.array([bottom - gap, bottom])
    waves = np.column_stack([np.exp(-1j * p * z_pair), np.exp(1j * p * z_pair)])
    incident = np.linalg.solve(waves, np.array([start[0], state[0]]))[0]
    return abs(field / incident) ** 2


def vacuum_law(p, z):
    return 4 * np.sin(p * z + np.arcsin(p / Qm)) ** 2


def film_law(p, z, d):
    ps = np.sqrt(p**2 - Qs2)
    shift = np.arcsin(ps / Qc)
    top = ps * d + shift
    return 4 * np.sin(ps * z + shift) ** 2 / (
        np.sin(top) ** 2 + (ps / p) ** 2 * np.cos(top) ** 2)


# ---- field laws against direct integration of the wave equation ----
film_stack = [(film_thickness, Qs2)]
for fraction in (0.25, 0.55, 0.90):
    p = fraction * Qm
    direct = integrated_intensity(p, 430.0, [(1000.0, 0.0)], Qm2)
    assert abs(direct - vacuum_law(p, 430.0)) < 1e-5
for fraction in (0.65, 0.78, 0.93):
    p = fraction * Qm
    direct = integrated_intensity(p, marker_height, film_stack, Qm2)
    assert abs(direct - film_law(p, marker_height, film_thickness)) < 1e-5 * (1 + direct)
lossy_mirror = Qm2 - 1j * k / mirror_attenuation
lossy_film = Qs2 - 1j * k / film_attenuation
for fraction in (0.50, 0.80):
    p = fraction * Qm
    direct = integrated_intensity(p, marker_height, [(film_thickness, lossy_film)],
                                  lossy_mirror)
    fast = layered_intensity([p], [marker_height], [(film_thickness, lossy_film)],
                             lossy_mirror)[0, 0]
    assert abs(direct - fast) < 1e-5 * (1 + direct)

# ---- counting law: sign changes of the real field from grazing to the edge ----
p_count = np.linspace(1e-4 * Qm, (1 - 1e-9) * Qm, 12001)
test_heights = np.linspace(37.0, 2990.0, 40)
for q2 in (0.0, Qs2):
    fields, _ = layered_field(p_count, test_heights, [(3000.0, q2)], Qm2)
    counted = np.sum(np.diff(np.sign(fields.real), axis=1) != 0, axis=1)
    predicted = np.floor(np.sqrt(Qm2 - q2) * test_heights / np.pi + 0.5)
    assert np.array_equal(counted, predicted.astype(int))

# ---- nodes move down with angle and end at half a period above the mirror ----
z_scan = np.linspace(1.0, 1000.0, 1999)
fields, _ = layered_field(np.array([0.70, 0.85, 1 - 1e-10]) * Qm, z_scan,
                          [(1001.0, Qs2)], Qm2)
first_nodes = [z_scan[np.flatnonzero(np.diff(np.sign(col)))[0]] for col in fields.real.T]
assert np.all(np.diff(first_nodes) < 0)
assert abs(first_nodes[-1] - 0.5 * np.pi / Qc) < 0.6   # height grid step is 0.5

# ---- marker of finite width: mean of the field against its closed form ----
p_w, z_w, width_w = 0.6 * Qm, 430.0, 60.0
points = z_w + width_w * ((np.arange(300) + 0.5) / 300 - 0.5)
mean_w = layered_intensity([p_w], points, [(1000.0, 0.0)], Qm2).mean()
closed_w = 2 * (1 - np.sin(p_w * width_w) / (p_w * width_w)
                * np.cos(2 * p_w * z_w + 2 * np.arcsin(p_w / Qm)))
assert abs(mean_w - closed_w) < 1e-4


def node_positions(z, film_q2):
    """Values of p at which a node sits at height z."""
    contrast = np.sqrt(Qm2 - film_q2)
    number = int(np.floor(contrast * z / np.pi + 0.5))
    roots = [brentq(lambda s: s * z + np.arcsin(s / contrast) - m * np.pi, 0, contrast)
             for m in range(1, number + 1)]
    return np.sqrt(np.array(roots) ** 2 + film_q2)


def heights_from_nodes(p_nodes, film_q2=Qs2, mirror_q2=Qm2):
    m = np.arange(1, len(p_nodes) + 1)
    ps = np.sqrt(p_nodes**2 - film_q2)
    return (m * np.pi - np.arcsin(ps / np.sqrt(mirror_q2 - film_q2))) / ps


vacuum_nodes = node_positions(marker_height, 0.0)
film_nodes = node_positions(marker_height, Qs2)

# ---- a different, denser cover above the marker leaves the zeros in place ----
covered = [(750.0, Qs2), (100.0, edge_squared(marker_density))]
at_nodes = layered_intensity(film_nodes, [marker_height], covered, Qm2)[0]
off_nodes = layered_intensity(film_nodes * 1.01, [marker_height], covered, Qm2)[0]
assert np.all(at_nodes < 1e-8 * off_nodes)

# ---- above the mirror edge the intensity has no zero ----
above = layered_intensity(np.linspace(1.0005, 3.0, 8000) * Qm, [marker_height],
                          film_stack, Qm2)[0]
assert above.min() > 0.05

p_grid = np.linspace(0.9 * Qs, 1.05 * Qm, 20001)
p_step = p_grid[1] - p_grid[0]


def simulated_yield(absorbing=False, width=0.0, rough=0.0, spread=0.0):
    mirror = lossy_mirror if absorbing else Qm2
    film = lossy_film if absorbing else Qs2
    layers, offset = [], 3 * rough
    if rough:
        slab = 2 * offset / 30
        mids = (np.arange(30) + 0.5) * slab - offset
        layers = [(slab, film + (mirror - film) * 0.5 * erfc(z / (np.sqrt(2) * rough)))
                  for z in mids]
    if width:
        layers += [(marker_height - width / 2 - offset, film),
                   (width, edge_squared(marker_density)),
                   (film_thickness - marker_height - width / 2, film)]
        heights = marker_height + offset + width * ((np.arange(9) + 0.5) / 9 - 0.5)
    else:
        layers += [(film_thickness - offset, film)]
        heights = [marker_height + offset]
    signal = layered_intensity(p_grid, heights, layers, mirror).mean(axis=0)
    return gaussian_filter1d(signal, k * spread / p_step) if spread else signal


def deepest_minima(signal, number):
    i = np.arange(1, len(signal) - 1)
    inside = (p_grid[i] > Qs) & (p_grid[i] < Qm)
    i = i[inside & (signal[i] < signal[i - 1]) & (signal[i] < signal[i + 1])]
    i = np.sort(i[np.argsort(signal[i])][:number])
    assert len(i) == number
    left, mid, right = signal[i - 1], signal[i], signal[i + 1]
    return p_grid[i] + p_step * 0.5 * (left - right) / (left - 2 * mid + right), mid


count = len(film_nodes)
ideal = simulated_yield()
ideal_nodes, _ = deepest_minima(ideal, count)
assert np.max(np.abs(ideal_nodes - film_nodes)) < 1e-7
assert np.max(np.abs(heights_from_nodes(ideal_nodes) - marker_height)) < 0.1

errors = {}
for label, options in (("absorption", dict(absorbing=True)),
                       ("marker width and scattering", dict(width=marker_width)),
                       ("roughness", dict(rough=roughness)),
                       ("divergence", dict(spread=divergence))):
    found, floor_level = deepest_minima(simulated_yield(**options), count)
    errors[label] = heights_from_nodes(found) - marker_height
    if label == "absorption":
        absorption_floor = floor_level
errors["angle offset"] = heights_from_nodes(film_nodes + k * angle_offset) - marker_height
errors["film density +5 %"] = heights_from_nodes(film_nodes, 1.05 * Qs2) - marker_height
errors["mirror density +1 %"] = heights_from_nodes(film_nodes, Qs2, 1.01 * Qm2) - marker_height
misread = heights_from_nodes(film_nodes, 0.0)

# ---- all simulated imperfections together; fit height and film density ----
real_signal = simulated_yield(True, marker_width, roughness, divergence)
real_nodes, real_floor = deepest_minima(real_signal, count)


def phase_misfit(scaled):
    z, q2 = scaled[0] * 600.0, edge_squared(scaled[1] * 0.30)
    ps = np.sqrt(real_nodes**2 - q2)
    return ps * z + np.arcsin(ps / np.sqrt(Qm2 - q2)) - np.pi * np.arange(1, count + 1)


largest = 0.999 * real_nodes[0] ** 2 / edge_squared(0.30)
fit = least_squares(phase_misfit, [1.0, 1.0], bounds=([0.3, 0.3], [3.0, largest]),
                    xtol=1e-12, ftol=1e-12, gtol=1e-12)
fit_height, fit_density = fit.x[0] * 600.0, fit.x[1] * 0.30
assert abs(fit_height / marker_height - 1) < 0.02


def row(values, digits):
    return ", ".join(f"{v:.{digits}f}" for v in values)


print(f"Photon energy: {photon_energy:.0f} eV")
print(f"Wavelength: {wavelength:.4f} angstrom")
print(f"Wavenumber k: {k:.4f} 1/angstrom")
print(f"SiC mass density (rough input): {sic_density:.1f} g/cm^3")
print(f"SiC electron density: {mirror_density:.3f} 1/angstrom^3")
print(f"Film electron density (rough input): {film_density:.2f} 1/angstrom^3")
print(f"Film thickness: {film_thickness:.0f} angstrom")
print(f"True marker height: {marker_height:.0f} angstrom")
print(f"Q_m: {Qm:.5f} 1/angstrom")
print(f"Q_s: {Qs:.5f} 1/angstrom")
print(f"Q_c: {Qc:.5f} 1/angstrom")
print(f"Mirror critical angle: {angle_mrad(Qm):.3f} mrad")
print(f"Film critical angle: {angle_mrad(Qs):.3f} mrad")
print(f"Vacuum: pi/Q_m: {np.pi / Qm:.1f} angstrom")
print(f"Vacuum: Q_m z/pi + 1/2: {Qm * marker_height / np.pi + 0.5:.3f}")
print(f"Vacuum: node crossings: {len(vacuum_nodes)}")
print(f"Vacuum: node angles: {row(angle_mrad(vacuum_nodes), 3)} mrad")
print(f"Film: pi/Q_c: {np.pi / Qc:.1f} angstrom")
print(f"Film: Q_c z/pi + 1/2: {Qc * marker_height / np.pi + 0.5:.3f}")
print(f"Film: node crossings: {count}")
print(f"Film: height bracket from count: {(count - 0.5) * np.pi / Qc:.1f} to "
      f"{(count + 0.5) * np.pi / Qc:.1f} angstrom")
print(f"Film: node angles: {row(angle_mrad(film_nodes), 3)} mrad")
print(f"Film: p at nodes: {row(film_nodes, 6)} 1/angstrom")
print(f"Film: p_s at nodes: {row(np.sqrt(film_nodes**2 - Qs2), 6)} 1/angstrom")
print(f"Film: highest ideal intensity: {ideal.max():.1f} (incident = 1)")
print(f"Film: angle of that peak: {angle_mrad(p_grid[ideal.argmax()]):.3f} mrad")
print(f"Lowest intensity above mirror edge: {above.min():.3f} (incident = 1)")
print(f"Film nodes read by vacuum law: {row(misread, 0)} angstrom")
print(f"Mirror attenuation length (rough input): {mirror_attenuation:.1e} angstrom")
print(f"Film attenuation length (rough input): {film_attenuation:.1e} angstrom")
print(f"Marker width: {marker_width:.0f} angstrom")
print(f"Marker electron density (rough input): {marker_density:.1f} 1/angstrom^3")
print(f"Roughness, rms: {roughness:.0f} angstrom")
print(f"Divergence, rms: {1e3 * divergence:.3f} mrad")
print(f"Angle offset: {1e3 * angle_offset:.3f} mrad")
for label, values in errors.items():
    print(f"Height error, {label}: {row(values, 2)} angstrom")
print(f"Intensity at minima, absorption only: {row(absorption_floor, 4)} (incident = 1)")
print(f"Relative energy bandwidth: {bandwidth:.0e}")
print(f"Bandwidth as angle spread at mirror edge: {angle_mrad(Qm) * bandwidth:.5f} mrad")
print(f"(Q_m * K-shell radius)^2, nuclear charge {marker_charge}: "
      f"{(Qm * bohr / marker_charge) ** 2:.1e}")
print(f"Combined scan: minima at {row(angle_mrad(real_nodes), 3)} mrad")
print(f"Combined scan: intensity at minima: {row(real_floor, 3)} (incident = 1)")
print(f"Combined scan: heights, film density known: "
      f"{row(heights_from_nodes(real_nodes), 1)} angstrom")
print(f"Joint fit: film electron density: {fit_density:.4f} 1/angstrom^3")
print(f"Joint fit: marker height: {fit_height:.1f} angstrom = {fit_height / 10:.2f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
Photon energy: 10000 eV
Wavelength: 1.2398 angstrom
Wavenumber k: 5.0677 1/angstrom
SiC mass density (rough input): 3.2 g/cm^3
SiC electron density: 0.961 1/angstrom^3
Film electron density (rough input): 0.33 1/angstrom^3
Film thickness: 900 angstrom
True marker height: 700 angstrom
Q_m: 0.01845 1/angstrom
Q_s: 0.01081 1/angstrom
Q_c: 0.01495 1/angstrom
Mirror critical angle: 3.640 mrad
Film critical angle: 2.133 mrad
Vacuum: pi/Q_m: 170.3 angstrom
Vacuum: Q_m z/pi + 1/2: 4.611
Vacuum: node crossings: 4
Vacuum: node angles: 0.821, 1.640, 2.449, 3.234 mrad
Film: pi/Q_c: 210.1 angstrom
Film: Q_c z/pi + 1/2: 3.831
Film: node crossings: 3
Film: height bracket from count: 525.4 to 735.5 angstrom
Film: node angles: 2.281, 2.672, 3.204 mrad
Film: p at nodes: 0.011559, 0.013539, 0.016236 1/angstrom
Film: p_s at nodes: 0.004092, 0.008152, 0.012114 1/angstrom
Film: highest ideal intensity: 20.4 (incident = 1)
Film: angle of that peak: 2.221 mrad
Lowest intensity above mirror edge: 0.282 (incident = 1)
Film nodes read by vacuum law: 213, 403, 514 angstrom
Mirror attenuation length (rough input): 1.2e+06 angstrom
Film attenuation length (rough input): 3.0e+07 angstrom
Marker width: 20 angstrom
Marker electron density (rough input): 1.0 1/angstrom^3
Roughness, rms: 5 angstrom
Divergence, rms: 0.010 mrad
Angle offset: 0.010 mrad
Height error, absorption: -0.10, -0.01, -0.01 angstrom
Height error, marker width and scattering: -0.24, -0.10, 0.02 angstrom
Height error, roughness: -0.35, -0.30, -0.21 angstrom
Height error, divergence: -9.75, -0.00, 0.25 angstrom
Height error, angle offset: -25.64, -7.94, -4.54 angstrom
Height error, film density +5 %: 183.16, 35.64, 15.18 angstrom
Height error, mirror density +1 %: 0.52, 0.60, 0.85 angstrom
Intensity at minima, absorption only: 0.0022, 0.0008, 0.0017 (incident = 1)
Relative energy bandwidth: 1e-04
Bandwidth as angle spread at mirror edge: 0.00036 mrad
(Q_m * K-shell radius)^2, nuclear charge 26: 1.4e-07
Combined scan: minima at 2.289, 2.673, 3.204 mrad
Combined scan: intensity at minima: 0.090, 0.027, 0.042 (incident = 1)
Combined scan: heights, film density known: 679.3, 698.7, 699.7 angstrom
Joint fit: film electron density: 0.3329 1/angstrom^3
Joint fit: marker height: 702.9 angstrom = 70.29 nm
ALL CHECKS PASSED
```
